\section*{Saturation Intensity of an Intersubband Transition and a Factor of Two}

\section{The problem}

Electrons in a quantum well occupy the lower of two subbands. Light resonant with the transition to the upper subband is absorbed, but less efficiently as its intensity grows. At what intensity has the absorption coefficient fallen to half its weak-light value?

The dipole length is $z_{12}=2$ nm, the population lifetime $T_1=1$ ps, the dephasing time $T_2=0.1$ ps and the refractive index $n=3.3$. The following conventions apply.

\begin{itemize}
\item The light is a travelling wave with its electric field along the growth axis $z$. At the well the field is $E(t)=E_0\cos\omega t$, so $E_0$ is the peak field. The intensity $I$ is measured inside the semiconductor.
\item The two subbands form a closed system: an electron leaving the upper one returns to the lower one, at the rate $1/T_1$. Thermal excitation is neglected.
\item $T_2$ is the decay time of the coherence from all causes together. All electrons have the same transition frequency $\omega_{21}$.
\end{itemize}

\section{A tempting solution}

Define the Rabi frequency $\Omega=eE_0z_{12}/\hbar$. On resonance the light transfers electrons between the levels at the rate $W=\Omega^2T_2/2$ per electron in the starting level. An excited electron relaxes at the rate $1/T_1$. Saturation should set in when the light moves electrons as fast as relaxation returns them:
\begin{equation}
W=\frac{1}{T_1}\quad\Longrightarrow\quad \Omega^2T_1T_2=2 .
\label{wrong}
\end{equation}
The intensity is $I=\tfrac12\varepsilon_0cnE_0^2$ with $E_0=\hbar\Omega/(ez_{12})$, so
\begin{equation}
I=\frac{\varepsilon_0cn\hbar^2}{2e^2z_{12}^2}\,\frac{2}{T_1T_2}
=\frac{\varepsilon_0cn\hbar^2}{e^2z_{12}^2T_1T_2}
\approx 0.95\ \mathrm{MW/cm^2}.
\end{equation}

The transfer rate and the intensity formula are both correct, as shown below. The fault lies in the condition (\ref{wrong}).

\section{Where it fails}

Let $\rho_{11}$ and $\rho_{22}$ be the fractions of electrons in the lower and upper subbands, with $\rho_{11}+\rho_{22}=1$. Light drives transitions in both directions with the same rate $W$, so
\begin{equation}
\dot\rho_{22}=W(\rho_{11}-\rho_{22})-\frac{\rho_{22}}{T_1}.
\label{rate}
\end{equation}
The net absorption is proportional to the difference $w=\rho_{11}-\rho_{22}$. Test the tempting condition by setting $W=1/T_1$ in the steady state. Equation (\ref{rate}) gives $\rho_{11}-\rho_{22}=\rho_{22}$, hence $\rho_{11}=2\rho_{22}$. The populations are $2/3$ and $1/3$, and $w=1/3$. The absorption has fallen to a third, not to a half.

The comparison of rates overlooked that an electron lifted by the light is both added to the upper level and removed from the lower one. One transfer therefore changes $w$ by two. Half saturation is reached earlier, at a transfer rate of $1/(2T_1)$.

\section{The right solution}

\subsection{Equations of motion}

The electron has charge $-e$, so its energy in the field is $+ezE(t)$. Choose the phases of the two states so that $z_{12}$ is real and positive. In a symmetric well the diagonal elements of $z$ vanish when $z$ is measured from the centre. With the lower level as energy zero,
\begin{equation}
H_{11}=0,\qquad H_{22}=\hbar\omega_{21},\qquad H_{12}=H_{21}=\hbar\Omega\cos\omega t .
\end{equation}
From $\dot\rho=-(i/\hbar)[H,\rho]$, with the decay of the coherence added,
\begin{align}
\dot\rho_{21}&=-\frac{i}{\hbar}\left(H_{21}\rho_{11}+H_{22}\rho_{21}-\rho_{21}H_{11}-\rho_{22}H_{21}\right)-\frac{\rho_{21}}{T_2}\nonumber\\
&=-\left(i\omega_{21}+\frac1{T_2}\right)\rho_{21}-i\Omega\cos(\omega t)\,w .
\label{coh}
\end{align}
For the upper population, $\rho_{12}-\rho_{21}=-2i\,\mathrm{Im}\,\rho_{21}$ gives
\begin{align}
\dot\rho_{22}&=-\frac{i}{\hbar}\left(H_{21}\rho_{12}-\rho_{21}H_{12}\right)-\frac{\rho_{22}}{T_1}\nonumber\\
&=-2\Omega\cos(\omega t)\,\mathrm{Im}\,\rho_{21}-\frac{\rho_{22}}{T_1}.
\end{align}
Since $w=1-2\rho_{22}$, we have $\dot w=-2\dot\rho_{22}$ and $2\rho_{22}=1-w$. Thus
\begin{equation}
\dot w=4\Omega\cos(\omega t)\,\mathrm{Im}\,\rho_{21}+\frac{1-w}{T_1}.
\label{pop}
\end{equation}
The factor $-2$ in $\dot w=-2\dot\rho_{22}$ is the one missing from the tempting argument.

\subsection{The transfer rate}

Write $\rho_{21}=\sigma e^{-i\omega t}$ and $\Delta=\omega-\omega_{21}$. Multiplying (\ref{coh}) by $e^{i\omega t}$ produces the factor
\begin{equation}
\cos(\omega t)\,e^{i\omega t}=\tfrac12\left(1+e^{2i\omega t}\right).
\end{equation}
The term at $2\omega$ nearly averages out when $\omega T_2\gg1$ and $\Omega\ll\omega$. Dropping it is the rotating-wave approximation:
\begin{equation}
\dot\sigma=\left(i\Delta-\frac1{T_2}\right)\sigma-\frac{i\Omega}{2}w .
\end{equation}
In the steady state,
\begin{equation}
\sigma=-\frac{i\Omega T_2w}{2}\,\frac{1}{1-i\Delta T_2}
=-\frac{i\Omega T_2w}{2}\,\frac{1+i\Delta T_2}{1+\Delta^2T_2^2},
\end{equation}
and therefore
\begin{equation}
\mathrm{Im}\,\sigma=-\frac{\Omega T_2w}{2(1+\Delta^2T_2^2)} .
\end{equation}
In (\ref{pop}) the slow part of $\cos(\omega t)\,\mathrm{Im}(\sigma e^{-i\omega t})$ is $\tfrac12\mathrm{Im}\,\sigma$. The driving term becomes $2\Omega\,\mathrm{Im}\,\sigma$, so
\begin{equation}
0=-2Ww+\frac{1-w}{T_1},\qquad
W=\frac{\Omega^2T_2/2}{1+\Delta^2T_2^2}.
\label{balance}
\end{equation}
This confirms the rate used earlier. Solving for $w$,
\begin{equation}
w=\frac{1}{1+2WT_1}
=\frac{1}{1+\dfrac{\Omega^2T_1T_2}{1+\Delta^2T_2^2}} .
\label{w}
\end{equation}
On resonance, $w=1/2$ requires $\Omega^2T_1T_2=1$. Off resonance the required $\Omega^2$, and with it the intensity, is larger by $1+\Delta^2T_2^2$.

\subsection{From field to intensity}

Let the wave travel along $x$ with $E_z=E_0\cos(kx-\omega t)$ and $k=n\omega/c$. Faraday's law gives
\begin{equation}
\frac{\partial B_y}{\partial t}=\frac{\partial E_z}{\partial x}=-kE_0\sin(kx-\omega t)
\;\Longrightarrow\;
B_y=-\frac{n}{c}E_0\cos(kx-\omega t).
\end{equation}
The energy flux along $x$ is $-E_zB_y/\mu_0$. Its average contains $\langle\cos^2\rangle=1/2$, and $1/\mu_0=\varepsilon_0c^2$, so
\begin{equation}
I=\frac{nE_0^2}{2\mu_0c}=\frac12\varepsilon_0cnE_0^2 .
\end{equation}
Half saturation means $E_0=\hbar/(ez_{12}\sqrt{T_1T_2})$. Hence
\begin{equation}
I_{\rm sat}=\frac{\varepsilon_0cn\hbar^2}{2e^2z_{12}^2T_1T_2}.
\label{isat}
\end{equation}
The photon energy has cancelled: at fixed $z_{12}$, $T_1$, $T_2$ and $n$ it doesn't affect the answer. A longer dipole or longer relaxation times make saturation easier.

\subsection{The absorption coefficient}

In the steady state the power absorbed per electron equals the power lost by relaxation, $P=\hbar\omega\rho_{22}/T_1$ on resonance. With $s=I/I_{\rm sat}=\Omega^2T_1T_2$,
\begin{equation}
\rho_{22}=\frac{1-w}{2}=\frac{s}{2(1+s)},\qquad
\frac{P}{I}=\frac{\hbar\omega}{2T_1I_{\rm sat}}\,\frac{1}{1+s}.
\end{equation}
The absorption coefficient $\alpha$ is proportional to $P/I$, so $\alpha=\alpha_0/(1+I/I_{\rm sat})$, with $\alpha_0$ its weak-light value. For $s\ll1$ the absorbed power grows linearly with intensity. For $s\gg1$ it approaches $\hbar\omega/(2T_1)$ per electron: the populations become equal, and relaxation limits the flow of energy.

\section{The numbers}

The Rabi frequency at half saturation is
\begin{equation}
\Omega=\frac{1}{\sqrt{(1\ \mathrm{ps})(0.1\ \mathrm{ps})}}=3.16\ \mathrm{rad/ps},
\end{equation}
and the peak field is
\begin{equation}
E_0=\frac{(1.055\times10^{-34})(3.16\times10^{12})}{(1.602\times10^{-19})(2\times10^{-9})}\ \mathrm{V/m}
\approx1.04\times10^6\ \mathrm{V/m}.
\end{equation}
The intensity follows:
\begin{align}
I_{\rm sat}&=\tfrac12(8.854\times10^{-12})(2.998\times10^{8})(3.3)(1.04\times10^6)^2\ \mathrm{W/m^2}\nonumber\\
&\approx4.7\times10^{9}\ \mathrm{W/m^2}=0.47\ \mathrm{MW/cm^2}.
\end{align}

These inputs suit a mid-infrared GaAs/AlGaAs well. With a rough barrier height of 0.39 eV and a uniform effective mass of $0.067\,m_0$, a finite well about 8.2 nm wide has the 2 nm dipole. Its transition energy in this model is about 140 meV, a vacuum wavelength of 8.9 $\mu$m. A heavier barrier mass and nonparabolic bands lower it to about 124 meV at the same dipole and nearly the same width, and 0.39 eV lies at the upper limit of direct-gap AlGaAs barriers; neither affects (\ref{isat}). At 140 meV, $\Omega/\omega=0.015$ and $\omega T_2\approx21$, which supports the rotating-wave approximation. Solving (\ref{coh}) and (\ref{pop}) with the full cosine gives 0.4741 MW/cm$^2$, against 0.4744 from (\ref{isat}). At $I/I_{\rm sat}=0.1$, 1 and 10 the full solution gives relative absorptions of 0.909, 0.500 and 0.091, in agreement with the law $1/(1+s)$.

The meaning of $T_2$ matters more. If 0.1 ps were the pure dephasing time $T_\varphi$, population decay would also contribute:
\begin{equation}
\frac1{T_2}=\frac1{T_\varphi}+\frac1{2T_1}.
\end{equation}
The total coherence time would be 0.095 ps and the saturation intensity 0.50 MW/cm$^2$.

\section{When the tempting answer is right}

In a cascade laser electrons are injected into the upper level and removed from the lower one, so the two-level system is open. Let the injection rate $R$ be fixed. Suppose that all electrons leaving level 2 enter level 1, from which they are extracted in a time $\tau_1<T_1$. For populations $N_2$ and $N_1$, the steady state requires
\begin{equation}
R=\frac{N_2}{T_1}+W(N_2-N_1),\qquad R=\frac{N_1}{\tau_1}.
\end{equation}
The second equation fixes $N_1=R\tau_1$, whatever the light does. With $D=N_2-N_1$, the first becomes
\begin{equation}
R=\frac{D+R\tau_1}{T_1}+WD
\quad\Longrightarrow\quad
D=\frac{R(T_1-\tau_1)}{1+WT_1}.
\end{equation}
The inversion, and with it the gain, is halved at $WT_1=1$, which is condition (\ref{wrong}). The corresponding intensity is 0.95 MW/cm$^2$ at the same $T_1$ and $T_2$. The extraction time changes the size of the inversion, but not this intensity. The factor of two thus depends on what is held fixed: the total population in the closed absorber, the lower population in this laser model. If the light changes the injection rate, or extracted electrons return, the open result must be recalculated.

Geometry can also change the answer. If the field makes an angle $\theta$ with the growth axis, only $E_0\cos\theta$ drives the transition in this model. The required intensity becomes $I_{\rm sat}/\cos^2\theta$, twice as large at $45^\circ$.

\section{What a real well changes}

The estimates below treat one omission at a time, for the GaAs/AlGaAs example at 300 K.

\paragraph{Thermal excitation.} Let the upward rate be $r/T_1$. The difference $w$ then relaxes at the rate $(1+r)/T_1$, which raises the half-saturation intensity by the factor $1+r$. For a dilute electron gas with Boltzmann statistics $r=0.0045$, a change below one per cent.

\paragraph{Depolarisation.} The oscillating electrons act on each other. Only the field of the oscillating charge is included here; the static field caused by the changed populations is neglected. Let $\psi_1,\psi_2$ be the real envelope functions, $n_s$ the sheet density and $g(z)=\int_{-\infty}^z\psi_1\psi_2\,dz'$. The oscillating charge density is $-2en_s\,\mathrm{Re}(\rho_{21})\,\psi_1\psi_2$, and Gauss's law gives its field,
\begin{equation}
F(z)=-\frac{2en_s\,\mathrm{Re}\,\rho_{21}}{\varepsilon_0n^2}\,g(z).
\end{equation}
An electron's energy $U$ in this field obeys $U'=eF$. Because $g$ vanishes on both sides of the well, integration by parts gives
\begin{equation}
\int\psi_1U\psi_2\,dz=-\int gU'\,dz=K(\rho_{21}+\rho_{12}),\quad
K=\frac{e^2n_s}{\varepsilon_0n^2}\int g^2\,dz .
\end{equation}
Inserted in (\ref{coh}), the part $K\rho_{21}$ adds $Kw$ to the transition energy. For a rough density of $3\times10^{11}$ cm$^{-2}$, $K=3.0$ meV. A laser tuned to the weak-light peak is therefore off resonance by $K/2$ when $w=1/2$, and reaching $w=1/2$ takes an intensity larger by the factor $1+(KT_2/2\hbar)^2=1.05$. Integrating the mean-field equations at that intensity gives $w=0.502$. The absorption has by then fallen below half, because the growing detuning weakens it as well. With $\delta=KT_2(1-w)/\hbar$, the balance $1-w=sw/(1+\delta^2)$ gives
\begin{equation}
\frac{\alpha}{\alpha_0}=\frac{1-w}{s}=\frac{1}{1+s+\delta^2}.
\end{equation}
The absorption is halved at $s=1-\delta^2$, where $w=(1+\delta^2)/2$. Solving these together gives $\delta^2\approx0.048$ and $s\approx0.95$, so in the rotating-wave approximation the intensity that halves the absorption falls by about 5\%. Keeping the terms dropped in that approximation gives $s\approx0.98$, a change comparable with the correction itself. The neglected static field raises the transition energy by about $0.5(1-w)$ meV, which would lower $\delta^2$ to 0.034. This estimate therefore shows only that the effect is small. The depolarisation factor in the numerical output refers to $w=1/2$.

\paragraph{Nonparabolic subbands.} As a simple model, let the in-plane mass of a subband grow with the subband energy $E$ as $1+E/E_g$. An electron with in-plane energy $\epsilon$ then has its transition energy lowered by about $\epsilon E_{21}/E_g$, where $E_{21}=\hbar\omega_{21}$. With a rough gap $E_g=1.42$ eV and a Boltzmann distribution, the spread is 2.5 meV, compared with a full linewidth $2\hbar/T_2=13.2$ meV. If each electron saturates independently and the laser is tuned to the mean energy, averaging the absorption over the distribution raises the intensity that halves it by roughly 9\% with this linear estimate of the shift. This depends on the mass law. The two-band dispersion $E(1+E/E_g)=\hbar^2k^2/2m$ has $dE/d(k^2)=\hbar^2/[2m(1+2E/E_g)]$, so its in-plane mass grows twice as fast with energy and the correction rises to about 16\%. If scattering within the subbands makes all electrons share one population difference, the two figures become about 10\% and 20\%. At $3\times10^{11}$ cm$^{-2}$ the gas is mildly degenerate, and Fermi statistics add one to two percentage points.

\paragraph{Higher states.} An electron in the upper level can absorb again. Summed over the higher states with the same $T_2$, this off-resonant rate is 2.7\% of the resonant rate in the uniform-mass well. It comes almost entirely from the third level and moves between about 1\% and 3\% when the barrier mass and nonparabolicity are included.

\paragraph{Heating and field strength.} At half saturation $\rho_{22}=1/4$, so an electron absorbs on average $140/4=35$ meV per picosecond. The energy absorbed in one picosecond thus exceeds $k_BT=26$ meV, so the electrons may be hotter than the lattice, with altered $T_1$ and $T_2$; this feedback isn't included. If no heat left the well, a 100 ps pulse would warm it by about 0.1 K. So thin a layer loses heat to the surrounding crystal within picoseconds, however, and conduction reduces the warming to about 0.01 to 0.02 K. A sheet absorbing $q=1.7\times10^{7}$ W/m$^2$ warms by about $q\sqrt{t/(\pi\kappa C)}$, with $\kappa$ the thermal conductivity and $C$ the heat capacity per volume. For $\kappa$ between 11 and 45 W/(m K) this is 1 to 2 K after 1 $\mu$s for one well; a stack of fifty saturated wells warms by tens of kelvin. The peak field, 0.0104 MV/cm, is about 3\% of a rough breakdown field of 0.4 MV/cm.

For real GaAs/AlGaAs wells, picosecond relaxation and linewidths of order 10 meV are reasonable rough values, but both depend on the structure and temperature. Real samples also depart from the single sharp transition energy assumed here. The thermal and depolarisation corrections each move the intensity that halves the absorption by less than 10\%, and the nonparabolic one by roughly 10 to 20\% depending on the mass law and on intrasubband scattering, whereas a factor of two in either $T_1$ or $T_2$ moves it by a factor of two. The value 0.47 MW/cm$^2$ is therefore the answer for the stated inputs, and an estimate for a particular device. The numerical output below lists the values used.

\section*{Computed results}
\begin{verbatim}
Dipole length: 2 nm
Population lifetime T1: 1 ps
Coherence decay time T2: 0.1 ps
Refractive index: 3.3
Full linewidth 2 hbar/T2: 13.16 meV
Effective mass (rough): 0.067 m0
Barrier height (rough): 0.39 eV
Well width giving the dipole: 8.238 nm
Level 1 energy: 48.94 meV
Level 2 energy: 188.6 meV
Level 3 energy: 374.4 meV
Photon energy: 139.6 meV
Vacuum wavelength: 8.879 um
Oscillator strength 1-2 (effective-mass units): 0.9822
Rabi frequency at saturation: 3.162 rad/ps
Rabi frequency / light frequency: 0.0149
Peak field at saturation: 0.01041 MV/cm
Saturation intensity, formula: 4.744e+09 W/m^2
Saturation intensity, formula: 0.4744 MW/cm^2
Same from full cosine drive: 0.4741 MW/cm^2
Relative absorption at I/I_sat = 0.1: 0.9091
Relative absorption at I/I_sat = 1: 0.4999
Relative absorption at I/I_sat = 10: 0.09083
Factor for instantly emptied lower level: 2
Intensity for that case: 0.9488 MW/cm^2
T2 if 0.1 ps were pure dephasing: 0.09524 ps
I_sat if 0.1 ps were pure dephasing: 0.4981 MW/cm^2
Temperature: 300 K
Thermal energy kT: 25.85 meV
Thermal upward/downward rate ratio: 0.0045
Sheet density (rough): 3e+11 cm^-2
Depolarisation length S: 0.605 nm
Depolarisation shift K: 3.02 meV
Half-saturation factor from depolarisation: 1.053
Mean w at that intensity, integrated: 0.5024
Band gap (rough): 1.42 eV
Nonparabolic energy spread: 2.5 meV
Half-saturation factor from this spread: 1.09
Upper-level absorption / resonant rate: 0.027
Absorbed power per electron: 34.9 meV/ps
Heat capacity (rough): 1.8 J/(cm^3 K)
Pulse length: 100 ps
Well heating in the pulse, no conduction: 0.11 K
Breakdown field (rough): 0.4 MV/cm
Peak field / breakdown field: 0.026
\end{verbatim}
